# How screening drags a spurious ultrasoft level down into a ghost state: verification in Python

```python
# Ghost state of a one-projector ultrasoft pseudopotential caused by screening.
# Atomic units inside; eV and angstrom in print. Radial s channel, finite differences.
# phi: all-electron (AE) 2s of -Z/r at eps0; phit: pseudo wave; h = T + Vloc, levels E_n;
# chi=(eps0-h)phit, B=<phit|chi>, beta=chi/B, b=<beta|beta>, Q=phi^2-phit^2, q=int Q,
# D=B+eps0*q, H=h+D|beta><beta|, S=1+q|beta><beta|.
# Screening dV=dN*v: h->h+dV, D->D+int dV Q.   w_n=q<beta|psi_n>^2.
# Under test: levels are zeros of F=sum beta_n^2/(E_n-e)+(1/q)/(D/q-e) and interlace
# {E_n} and D/q; uniform dV or Q>=0 keeps all shifts in the range of dV; a signed Q drags
# the w-centroid (h_bb+D b)/(1+q b) far more, and a level is below E_0 iff D/q<E_0.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erf
from scipy.integrate import quad
from scipy.constants import physical_constants as pc

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0]*1e10
Z, q_target, B_eV, Bgood_eV, dN0 = 2.0, 0.002, 0.05, 1.0, 0.2
rc_A, sig_A, Rs_A, R_A, step_A = 1.05, 0.5, 1.5, 10.0, 0.0125
dr, rc, sig, Rs = step_A/ANG, rc_A/ANG, sig_A/ANG, Rs_A/ANG
n = int(round(R_A/step_A))-1
r = dr*np.arange(1, n+1)
ic = int(round(rc_A/step_A))-1
off = -0.5/dr**2*np.ones(n-1)
T = np.diag(np.ones(n)/dr**2)+np.diag(off, 1)+np.diag(off, -1)
Vae = -Z/r

def local(V, top=None):
    if top is None:
        return eigh_tridiagonal(1/dr**2+V, off)
    return eigh_tridiagonal(1/dr**2+V, off, select='i', select_range=(0, top))

Eae, Uae = local(Vae, 2)
eps0 = Eae[1]
phi = Uae[:, 1]*np.sign(Uae[ic, 1])
assert abs(eps0+Z*Z/8) < 2e-3          # grid error is O(dr^2)

def pseudo(a0):
    rm = r[ic:ic+3]
    a = np.linalg.solve(np.array([rm**2, rm**4, rm**6]).T,
                        phi[ic:ic+3]/(np.sqrt(dr)*rm)-a0)
    p = phi.copy()
    x = r[:ic]
    p[:ic] = np.sqrt(dr)*x*(a0+a[0]*x**2+a[1]*x**4+a[2]*x**6)
    return p
phit = pseudo(brentq(lambda a: 1-np.sum(pseudo(a)**2)-q_target, 0.05, 0.6, xtol=1e-14))
assert np.all(phit[:ic+1] > 0)
Q = phi**2-phit**2
q = Q.sum()
assert Q.min() < 0 < Q.max()

def build(B):
    s = np.where(np.arange(n) < ic, r**2-rc**2, 0.0)
    base = np.where(np.arange(n) < ic, -Z/rc+Z/(2*rc**3)*s, Vae)
    v2 = (phit@(eps0*phit-T@phit-base*phit)-B)/np.sum(s**2*phit**2)
    V = base+v2*s**2
    chi = eps0*phit-T@phit-V*phit
    assert np.abs(chi[ic+1:]).max() < 1e-8
    Bc = phit@chi
    return V, chi/Bc, Bc+eps0*q, Bc, chi@chi
Vloc, beta, D, B, chi2 = build(B_eV/EV)
b = beta@beta

v = -erf(r/sig)/r+1/np.maximum(r, Rs)
gauss = lambda s: np.exp(-s*s/sig**2)/(np.pi**1.5*sig**3)
for x in (0.3, 1.0, 2.0):               # Hartree potential of the cloud by quadrature
    vh = quad(lambda s: 4*np.pi*s*s*gauss(s), 0, x)[0]/x \
        + quad(lambda s: 4*np.pi*s*gauss(s), x, 20)[0]
    assert abs(vh-erf(x/sig)/x) < 1e-9
I = v@Q

def solve(dV, Qs=Q, data=None, top=None, vec=False):
    V, bt, Dd = data if data is not None else (Vloc, beta, D)
    P = np.outer(bt, bt)
    H = T+np.diag(V+dV)+(Dd+dV@Qs)*P
    return eigh(H, np.eye(n)+q*P, eigvals_only=not vec,
                subset_by_index=None if top is None else [0, top])

def ae_levels(dN):
    return local(Vae+dN*v, 2)[0]
def count(levels, dN):
    a = ae_levels(dN)
    return int(np.sum(levels < 0.5*(a[1]+a[2])))
def nodes(p):
    x = p[np.abs(p) > 1e-4*np.abs(p).max()]
    return int(np.sum(x[1:]*x[:-1] < 0))

ea, Ua = solve(0*v, vec=True)
es, Us = solve(dN0*v, vec=True)
wa, ws = q*(beta@Ua)**2, q*(beta@Us)**2
Eh, Uh = local(Vloc)
assert abs(ea[0]-eps0) < 1e-8 and abs(wa[0]-q) < 1e-8
assert Eh[0] < eps0 < min(Eh[1], D/q) and count(ea, 0) == 1
assert wa[ea < 0].sum() < 0.1

# secular equation, interlacing and counting against dense diagonalization
for dN, lev in ((0.0, ea), (dN0, es)):
    E, U = local(Vloc+dN*v)
    res, pole = (beta@U)**2, (D+dN*I)/q
    F = lambda e: np.sum(res/(E-e))+(1/q)/(pole-e)
    poles = np.sort(np.append(E, pole))
    assert np.all(lev > poles[:-1]-1e-7) and np.all(lev < poles[1:]+1e-7)
    for k in range(5):
        root = brentq(F, poles[k]+1e-10, poles[k+1]-1e-10, xtol=1e-13)
        assert abs(root-lev[k]) < 1e-8
    for e in np.linspace(-2.0, 2.0, 163)+1.234e-3:
        assert np.sum(lev < e) == np.sum(poles < e)-(F(e) < 0)

# sum rule and centroid of the augmentation weight
hbb = beta@(T@beta+Vloc*beta)/b
vbb = beta@(v*beta)/b
cen_a, cen_s = wa@ea/wa.sum(), ws@es/ws.sum()
assert abs(wa.sum()-q*b/(1+q*b)) < 1e-8
assert abs(cen_a-(hbb+D*b)/(1+q*b)) < 1e-7
assert abs(cen_s-cen_a-dN0*(vbb+b*I)/(1+q*b)) < 1e-7

# Hellmann-Feynman slopes against finite differences
d = 1e-4
sl_ps = (solve(d*v, top=0)[0]-solve(-d*v, top=0)[0])/(2*d)
sl_ae = (ae_levels(d)[1]-ae_levels(-d)[1])/(2*d)
assert abs(sl_ps-sl_ae) < 1e-5
rho = Us[:, 0]**2+Q*(beta@Us[:, 0])**2
sl_g = (solve((dN0+d)*v, top=0)[0]-solve((dN0-d)*v, top=0)[0])/(2*d)
assert abs(rho.sum()-1) < 1e-9 and abs(sl_g-v@rho) < 1e-5*abs(sl_g)
assert rho.min() < 0 and sl_g < v.min()

# uniform shift; non-negative Q; frozen D; large B
c = -5.0/EV
assert np.abs(solve(c+0*v)-ea-c).max() < 1e-7
Qpos = np.where(np.arange(n) < ic, phit**2, 0.0)
Qpos *= q/Qpos.sum()
ep = solve(dN0*v, Qs=Qpos)
assert (ep-ea).min() > dN0*v.min()-1e-7 and (ep-ea).max() < dN0*v.max()+1e-7
assert es[0]-ea[0] < dN0*v.min()
ef = solve(dN0*v, Qs=0*Q, top=2)
good = build(Bgood_eV/EV)
eg = solve(dN0*v, data=good[:3], top=2)
aes = ae_levels(dN0)
assert count(ep, dN0) == 1 and count(ef, dN0) == 1 and count(eg, dN0) == 1
assert count(es, dN0) == 2 and ws[0] > 0.8 and nodes(Us[:, 0]) >= 1
Sphit = phit+q*beta*(beta@phit)
ov = (Sphit@Us[:, :2])**2
assert ov[1] > 0.9 and ov[0] < 0.1 and abs(es[1]-aes[1])*EV < 0.5
assert abs(eg[0]-aes[1]) < abs(es[1]-aes[1])

# threshold
E0 = lambda dN: local(Vloc+dN*v, 0)[0][0]
dNs = brentq(lambda x: (D+x*I)/q-E0(x), 0, 0.3)
v00 = Uh[:, 0]@(v*Uh[:, 0])
dNlin = (D/q-Eh[0])/(v00-I/q)
assert abs(dNlin/dNs-1) < 0.01
assert solve((dNs-0.005)*v, top=0)[0] > E0(dNs-0.005)
assert solve((dNs+0.005)*v, top=0)[0] < E0(dNs+0.005)

# count with two projectors on random matrices
rng = np.random.default_rng(1)
for trial in range(30):
    A = rng.normal(size=(12, 12)); A = A+A.T
    bt = rng.normal(size=(12, 2))
    Dm = rng.normal(size=(2, 2)); Dm = Dm+Dm.T
    M = rng.normal(size=(2, 2)); qm = M@M.T+0.05*np.eye(2)
    lev = eigh(A+bt@Dm@bt.T, np.eye(12)+bt@qm@bt.T, eigvals_only=True)
    for e in rng.uniform(-8, 8, 10):
        Fm = np.linalg.inv(Dm-e*qm)+bt.T@np.linalg.solve(A-e*np.eye(12), bt)
        N = np.sum(np.linalg.eigvalsh(A) < e)+np.sum(eigh(Dm, qm, eigvals_only=True) < e) \
            + np.sum(np.linalg.eigvalsh(0.5*(Fm+Fm.T)) > 0)-2
        assert N == np.sum(lev < e)

print(f"Z = {Z:.0f}, rc = {rc_A} A, wall = {R_A} A, grid step = {step_A} A")
print(f"sigma = {sig_A} A, shell radius = {Rs_A} A, dN = {dN0} e")
print(f"AE atom 1s, 2s, 3s = {Eae[0]*EV:.3f}, {eps0*EV:.3f}, {Eae[2]*EV:.3f} eV")
print(f"q = {q:.5f}, int|Q| = {np.abs(Q).sum():.4f}, int|Q|/q = {np.abs(Q).sum()/q:.1f}")
print(f"Q changes sign at r = {r[np.argmax(Q < 0)]*ANG:.3f} A")
print(f"B = {B*EV:.4f} eV, D = {D*EV:.5f} eV, <chi|chi> = {chi2*EV**2:.2f} eV^2")
print(f"b = {b:.0f}, q b = {q*b:.2f}, q b/(1+q b) = {q*b/(1+q*b):.4f}")
print(f"Vloc at first grid point = {Vloc[0]*EV:.2f} eV")
print(f"local levels E0, E1 (atom) = {Eh[0]*EV:.3f}, {Eh[1]*EV:.3f} eV")
print(f"pole D/q (atom) = {D/q*EV:.3f} eV, B/q = {B/q*EV:.3f} eV")
print(f"h_bb = {hbb*EV:.2f} eV, centroid (atom) = {cen_a*EV:.3f} eV")
k = np.argsort(wa)[::-1][:2]
print(f"atom largest weights: {wa[k[0]]:.3f} at {ea[k[0]]*EV:.2f} eV, "
      f"{wa[k[1]]:.3f} at {ea[k[1]]*EV:.2f} eV")
print(f"atom weight in levels below 0 eV = {wa[ea < 0].sum():.4f}")
print(f"v min, max = {v.min()*EV:.3f}, {v.max()*EV:.4f} eV per e")
print(f"I = int v Q = {I*EV:.4f} eV per e, I/q = {I/q*EV:.2f} eV per e")
print(f"amplification |I/q|/range = {abs(I/q)/(v.max()-v.min()):.2f}")
print(f"v_bb = {vbb*EV:.3f} eV per e, <0|v|0> = {v00*EV:.3f} eV per e")
print(f"valence slope at dN=0: pseudo {sl_ps*EV:.4f}, AE {sl_ae*EV:.4f} eV per e")
print(f"threshold dN*: root {dNs:.4f} e, linear {dNlin:.4f} e")
print(f"range of dV at dN* = {dNs*(v.max()-v.min())*EV:.3f} eV")
print("dN(e)  D/q(eV)  E0(eV)  lev0(eV)  lev1(eV)  w0  AE2s(eV)  count")
for dN in (0.0, 0.05, 0.10, 0.15, 0.20):
    e, U = solve(dN*v, top=2, vec=True)
    print(f"{dN:.2f} {(D+dN*I)/q*EV:8.3f} {E0(dN)*EV:8.3f} {e[0]*EV:8.3f} {e[1]*EV:8.3f} "
          f"{q*(beta@U[:, 0])**2:.3f} {ae_levels(dN)[1]*EV:8.3f} {count(e, dN)}")
print(f"solid: range of dV = {dN0*(v.max()-v.min())*EV:.3f} eV, dD = {dN0*I*EV:.4f} eV")
print(f"solid: pole shift = {dN0*I/q*EV:.2f} eV = {dN0*I/q:.4f} hartree")
print(f"solid: centroid = {cen_s*EV:.3f} eV, shift = {(cen_s-cen_a)*EV:.2f} eV")
print(f"solid: AE 1s, 2s, 3s = {aes[0]*EV:.3f}, {aes[1]*EV:.3f}, {aes[2]*EV:.3f} eV")
print(f"solid: probe energy = {0.5*(aes[1]+aes[2])*EV:.3f} eV")
print(f"ghost = {es[0]*EV:.3f} eV = {es[0]:.4f} hartree, w = {ws[0]:.3f}, nodes = {nodes(Us[:, 0])}")
print(f"ghost below AE 2s by {(aes[1]-es[0])*EV:.3f} eV")
print(f"ghost slope = {sl_g*EV:.2f} eV per e, int|rho| = {np.abs(rho).sum():.1f}")
print(f"ghost min rho = {rho.min()/step_A:.1f} per A")
print(f"valence-like level error = {(es[1]-aes[1])*EV:.3f} eV, w = {ws[1]:.4f}")
print(f"squared S-overlap with phit: ghost {ov[0]:.4f}, valence-like {ov[1]:.4f}")
print(f"uniform shift test c = {c*EV:.1f} eV: all levels moved by c")
print(f"control frozen D: lev0, lev1 = {ef[0]*EV:.3f}, {ef[1]*EV:.3f} eV")
print(f"control Q>=0: lev0, lev1 = {ep[0]*EV:.3f}, {ep[1]*EV:.3f} eV")
print(f"control Q>=0: pole shift {dN0*(v@Qpos)/q*EV:.3f} eV, largest drop {(ep-ea).min()*EV:.3f} eV")
print(f"control B = {good[3]*EV:.2f} eV: B/q = {good[3]/q*EV:.0f} eV, "
      f"lev0, lev1 = {eg[0]*EV:.3f}, {eg[1]*EV:.3f} eV")
print(f"control large B: valence error = {(eg[0]-aes[1])*EV:.4f} eV")
print("finished without a failed check")
```

Output:

```
Z = 2, rc = 1.05 A, wall = 10.0 A, grid step = 0.0125 A
sigma = 0.5 A, shell radius = 1.5 A, dN = 0.2 e
AE atom 1s, 2s, 3s = -54.392, -13.604, -6.046 eV
q = 0.00200, int|Q| = 0.0828, int|Q|/q = 41.4
Q changes sign at r = 0.400 A
B = 0.0500 eV, D = 0.02279 eV, <chi|chi> = 38.95 eV^2
b = 15579, q b = 31.16, q b/(1+q b) = 0.9689
Vloc at first grid point = 50.16 eV
local levels E0, E1 (atom) = -13.990, -6.103 eV
pole D/q (atom) = 11.396 eV, B/q = 25.000 eV
h_bb = 149.11 eV, centroid (atom) = 15.679 eV
atom largest weights: 0.942 at 14.09 eV, 0.007 at 17.82 eV
atom weight in levels below 0 eV = 0.0031
v min, max = -22.890, 0.0002 eV per e
I = int v Q = -0.4300 eV per e, I/q = -215.00 eV per e
amplification |I/q|/range = 9.39
v_bb = -15.273 eV per e, <0|v|0> = -1.802 eV per e
valence slope at dN=0: pseudo -2.3532, AE -2.3532 eV per e
threshold dN*: root 0.1191 e, linear 0.1191 e
range of dV at dN* = 2.726 eV
dN(e)  D/q(eV)  E0(eV)  lev0(eV)  lev1(eV)  w0  AE2s(eV)  count
0.00   11.396  -13.990  -13.604   -6.050 0.002  -13.604 1
0.05    0.646  -14.081  -13.734   -6.088 0.005  -13.723 1
0.10  -10.103  -14.174  -13.956   -6.772 0.027  -13.845 1
0.15  -20.853  -14.270  -17.487  -13.445 0.866  -13.969 2
0.20  -31.603  -14.367  -27.570  -13.852 0.957  -14.097 2
solid: range of dV = 4.578 eV, dD = -0.0860 eV
solid: pole shift = -43.00 eV = -1.5802 hartree
solid: centroid = -26.078 eV, shift = -41.76 eV
solid: AE 1s, 2s, 3s = -57.800, -14.097, -6.180 eV
solid: probe energy = -10.139 eV
ghost = -27.570 eV = -1.0132 hartree, w = 0.957, nodes = 1
ghost below AE 2s by 13.473 eV
ghost slope = -206.21 eV per e, int|rho| = 39.6
ghost min rho = -58.1 per A
valence-like level error = 0.245 eV, w = 0.0074
squared S-overlap with phit: ghost 0.0176, valence-like 0.9811
uniform shift test c = -5.0 eV: all levels moved by c
control frozen D: lev0, lev1 = -14.009, -6.162 eV
control Q>=0: lev0, lev1 = -14.012, -6.163 eV
control Q>=0: pole shift -1.670 eV, largest drop -2.131 eV
control B = 1.00 eV: B/q = 500 eV, lev0, lev1 = -14.109, -6.225 eV
control large B: valence error = -0.0122 eV
finished without a failed check
```
